**In-phase and antiphase meanders of one-sided steps**

For steps fed only by the terrace in front, the in-phase growth rate exceeds the antiphase rate by 2ΩF sech(ql). Here Ω is the area per atom, F the deposition flux per area, q the meander wavenumber and l the mean terrace width. The program solves the diffusion problem on curved terraces by finite elements and asserts agreement with the derived growth rates, including the separate responses to moving a step and moving the step ahead. It also evolves a repeating pair of steps through one monolayer and asserts the predicted amplitude ratio: 0.189 from the evolution against 0.188 from the formula. Further assertions cover the antiphase growth thresholds and the limit of a very high barrier to attachment from above. For rough copper-like parameters, the preferred wavelength is 25 nm, with rates of 0.092 per monolayer in phase and −1.58 in antiphase. The output also shows that a 0.10 eV step-edge barrier would reduce the gap from 1.67 to about 1.17 per monolayer at that wavelength.

## Program and output

```python
"""Meandering of a train of steps fed only from the terrace in front.

Result under test, with x = q*l and time counted in deposited monolayers:
  rate(x, phase) = x tanh x - 1 + exp(i phase)/cosh x
                   - C x^3 tanh x - E x^4
  in-phase minus antiphase rate = 2/cosh x
q: meander wavenumber; l: mean terrace width; phase: lead of the next step.
C: relaxation through the terrace; E: relaxation by edge diffusion.
Numerical terrace problems use l = 1 and flux/diffusivity = 1.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def rate(x, phase, C=0.0, E=0.0):
    """Derived complex growth rate per monolayer."""
    return (x*np.tanh(x) - 1 + np.exp(1j*phase)/np.cosh(x)
            - C*x**3*np.tanh(x) - E*x**4)


def derivative(values, length):
    k = 2*np.pi*np.fft.fftfreq(len(values), d=length/len(values))
    return np.fft.ifft(1j*k*np.fft.fft(values)).real


def step_velocity(rear, front, length, C, E, layers=32):
    """Finite-element solution on the curved terrace; returns dy/dt of rear."""
    n = len(rear)
    dx = length/n
    slope = derivative(rear, length)
    curvature = -derivative(slope, length)/(1 + slope**2)**1.5
    s = np.linspace(0, 1, layers + 1)
    y = rear[:, None] + (front - rear)[:, None]*s
    y_right = np.roll(y, -1, axis=0)
    index = np.arange(n*(layers + 1)).reshape(n, layers + 1)
    i_right = np.roll(index, -1, axis=0)
    corners = [(0.0, y[:, :-1], index[:, :-1]),
               (dx, y_right[:, :-1], i_right[:, :-1]),
               (dx, y_right[:, 1:], i_right[:, 1:]),
               (0.0, y[:, 1:], index[:, 1:])]
    rows, cols, entries = [], [], []
    load = np.zeros(index.size)
    # Both diagonal splittings, each with weight one half, keep mirror symmetry.
    for triangle in ((0, 1, 2), (0, 2, 3), (0, 1, 3), (1, 2, 3)):
        p = [corners[k] for k in triangle]
        twice_area = ((p[1][0] - p[0][0])*(p[2][1] - p[0][1])
                      - (p[2][0] - p[0][0])*(p[1][1] - p[0][1]))
        b = [p[(k+1) % 3][1] - p[(k+2) % 3][1] for k in range(3)]
        c = [p[(k+2) % 3][0] - p[(k+1) % 3][0] for k in range(3)]
        for k in range(3):
            np.add.at(load, p[k][2].ravel(), (0.5*twice_area/6).ravel())
            for m in range(3):
                rows.append(p[k][2].ravel())
                cols.append(p[m][2].ravel())
                entries.append((0.5*(b[k]*b[m] + c[k]*c[m])
                                / (2*twice_area)).ravel())
    matrix = coo_matrix((np.concatenate(entries),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(index.size, index.size)).tocsr()
    fixed, free = index[:, 0], index[:, 1:].ravel()
    density = np.zeros(index.size)
    density[fixed] = C*curvature
    rhs = load[free] - matrix[free][:, fixed] @ density[fixed]
    density[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
    from_terrace = (load - matrix @ density)[fixed]/dx
    along_edge = E*derivative(derivative(curvature, length)
                              / np.sqrt(1 + slope**2), length)
    return from_terrace + along_edge


def solved_rate(x, phase, C=0.0, E=0.0, own=1.0, ahead=1.0):
    """First-harmonic response measured on a slightly curved terrace."""
    n, amplitude, length = 96, 0.01, 2*np.pi/x
    position = np.arange(n)*length/n
    rear = own*amplitude*np.cos(x*position)
    front = 1 + ahead*amplitude*np.cos(x*position + phase)
    velocity = step_velocity(rear, front, length, C, E)
    return 2*np.mean(velocity*np.exp(-1j*x*position))/amplitude


def barrier_rate(x, phase, C, E, barrier_length):
    """Rate when atoms also enter from above; barrier_length is in units l."""
    h = 1/barrier_length
    gradient = (1 + h/2)/(1 + h)
    ahead = np.exp(1j*phase)
    P = -gradient + C*x*x
    sh, ch = np.sinh(x), np.cosh(x)
    target = ahead*(1 - h*(gradient - 1 - C*x*x))
    Q = (target - P*(x*sh + h*ch))/(x*ch + h*sh)
    from_below = -1 + x*Q
    from_above = 1 - np.exp(-1j*phase)*x*(P*sh + Q*ch)
    return from_below + from_above - E*x**4


def preferred(C, E):
    return minimize_scalar(lambda x: -rate(x, 0, C, E).real,
                           bounds=(0.01, 6), method="bounded",
                           options={"xatol": 1e-9}).x


# Rough parameters: vicinal Cu(111) with strongly kinked steps.
kB = constants.k/constants.e
T, a, l, flux = 320.0, 0.2556, 2.5, 0.01       # K, nm, nm, ML/s
attempt, E_hop, E_adatom = 1e12, 0.05, 0.70    # 1/s, eV, eV
E_edge, stiffness = 0.70, 0.30                 # eV, eV/nm
kT = kB*T
area = np.sqrt(3)/2*a*a
D = a*a*attempt*np.exp(-E_hop/kT)
coverage_eq = np.exp(-E_adatom/kT)
capillary = area*stiffness/kT
edge_rate = attempt*np.exp(-E_edge/kT)
C = D*coverage_eq*capillary/(flux*l**3)
E = area*a*edge_rate*capillary/(flux*l**4)
xm = preferred(C, E)
q = xm/l
wavelength = 2*np.pi/q
grow, decay = rate(xm, 0, C, E).real, rate(xm, np.pi, C, E).real

# Full rate, including intermediate phase, against the curved-terrace solution.
worst = 0.0
for x, phase, c, e in ((0.4, 0, 0, 0), (0.7, np.pi, 0.3, 0.2),
                       (1.3, np.pi/2, 0.1, 0.05), (2.5, np.pi, 0.05, 0.01),
                       (xm, 0, C, E), (xm, np.pi, C, E)):
    worst = max(worst, abs(solved_rate(x, phase, c, e) - rate(x, phase, c, e)))
assert worst < 8e-3  # second-order finite-element error

# Cause: displace only the step itself, then only the step ahead.
own_solved = solved_rate(xm, 0, own=1, ahead=0).real
ahead_solved = solved_rate(xm, 0, own=0, ahead=1).real
assert abs(own_solved - (xm*np.tanh(xm) - 1)) < 4e-3
assert abs(ahead_solved - 1/np.cosh(xm)) < 4e-3
gap_solved = (solved_rate(xm, 0, C, E) - solved_rate(xm, np.pi, C, E)).real
assert abs(gap_solved - 2/np.cosh(xm)) < 4e-3

# Long-wave limits.
assert abs(rate(0.02, 0, C, E).real/(0.02**2/2 - (C+E)*0.02**4) - 1) < 1e-3
assert abs(solved_rate(0.1, np.pi).real + 2) < 0.02

# Nonlinear evolution of a repeating pair of steps through one monolayer.
n_evolve, amp = 48, 0.01
length = 2*np.pi/xm
position = np.arange(n_evolve)*length/n_evolve


def pair_velocity(pair):
    v = np.array([step_velocity(pair[0], pair[1] + 1, length, C, E, 16),
                  step_velocity(pair[1], pair[0] + 1, length, C, E, 16)]) - 1
    modes = np.fft.rfft(v, axis=1)
    modes[:, 4:] = 0  # keep the resolved long meanders
    return np.fft.irfft(modes, n=n_evolve, axis=1)


pair = np.array([2*amp*np.cos(xm*position), np.zeros(n_evolve)])
dt = 0.1
for _ in range(10):
    k1 = pair_velocity(pair)
    k2 = pair_velocity(pair + dt*k1/2)
    k3 = pair_velocity(pair + dt*k2/2)
    k4 = pair_velocity(pair + dt*k3)
    pair = pair + dt*(k1 + 2*k2 + 2*k3 + k4)/6
first = 2*np.mean(pair*np.cos(xm*position), axis=1)
ratio_evolved = (first[0] - first[1])/(first[0] + first[1])
ratio_formula = np.exp(-2/np.cosh(xm))
assert abs(ratio_evolved/ratio_formula - 1) < 0.015

# Antiphase thresholds, checked by the sign of the solved growth rate.
x_cross = brentq(lambda x: rate(x, np.pi).real, 0.5, 3)
assert abs(x_cross*np.tanh(x_cross/2) - 1) < 1e-9
assert solved_rate(0.9*x_cross, np.pi).real < 0
assert solved_rate(1.1*x_cross, np.pi).real > 0
best = minimize_scalar(lambda x: -rate(x, np.pi).real/(x**3*np.tanh(x)),
                       bounds=(1.6, 5), method="bounded")
C_star, x_star = -best.fun, best.x
assert solved_rate(x_star, np.pi, 0.8*C_star).real > 0
xs = np.linspace(0.02, 8, 2000)
assert max(rate(xs, np.pi, 1.02*C_star).real) < 0
for x in (1.0, x_star, 3.5):
    assert solved_rate(x, np.pi, 1.2*C_star).real < 0

# Finite barrier: one-sided limit and vanishing drive for symmetric feeding.
for phase in (0, 1.1, np.pi):
    assert abs(barrier_rate(xm, phase, C, E, 1e9) - rate(xm, phase, C, E)) < 1e-7
assert abs(barrier_rate(xm, 0, 0, 0, 1e-9)) < 1e-7

# Sizes of neglected effects.
repulsion = 0.02  # eV nm, rough coefficient of energy per length / width^2
relaxation = C*xm**3*np.tanh(xm) + E*xm**4
extra_damping = relaxation*24*repulsion/(stiffness*q*q*l**4)
kink_slope = np.tan(np.pi/6)
corner_loss = a*xm*xm/(2*kink_slope**2*l)
nuclei = 2/15*flux*l**4/(area**2*D)*l*wavelength
peclet = flux*l*l/D
thermal = np.sqrt(2*kT/(stiffness*q*q*wavelength))
assert peclet < 1e-6 and nuclei < 1e-2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", T, "K")
show("atomic spacing a", a, "nm")
show("terrace width l", l, "nm")
show("deposition rate", flux, "ML/s")
show("attempt rate", attempt, "1/s")
show("terrace hop barrier", E_hop, "eV")
show("adatom formation energy", E_adatom, "eV")
show("edge transport activation energy", E_edge, "eV")
show("step stiffness", stiffness, "eV/nm")
show("thermal energy kT", kT, "eV")
show("area per atom", area, "nm^2")
show("diffusivity D", D, "nm^2/s")
show("equilibrium adatom coverage", coverage_eq, "ML")
show("capillary length", capillary, "nm")
show("terrace relaxation C", C)
show("edge relaxation E", E)
show("long-wave estimate of preferred ql", 1/(2*np.sqrt(C+E)))
show("preferred ql", xm)
show("preferred wavelength", wavelength, "nm")
show("lateral capture term", xm*np.tanh(xm), "per ML")
show("coupling sech(ql)", 1/np.cosh(xm))
show("relaxation loss", relaxation, "per ML")
show("in-phase rate", grow, "per ML")
show("antiphase rate", decay, "per ML")
show("rate difference", grow-decay, "per ML")
show("rate difference in time", flux*(grow-decay), "1/s")
show("solved own-step response, no relaxation", own_solved, "per ML")
show("solved step-ahead response", ahead_solved, "per ML")
show("solved rate difference", gap_solved, "per ML")
show("largest rate error in tests", worst, "per ML", 2)
show("amplitude ratio after 1 ML, formula", ratio_formula)
show("amplitude ratio after 1 ML, evolved", ratio_evolved)
show("phase width after 20 ML", 1/np.sqrt(20/np.cosh(xm)), "rad")
show("antiphase crossover ql without relaxation", x_cross)
show("critical C for antiphase, E=0", C_star)
show("ql at critical C", x_star)
for x in (0.5, 1.0, 2.0, 3.0):
    print(f"no relaxation, ql={x:.1f}: in {rate(x,0).real:.4f}, "
          f"anti {rate(x,np.pi).real:.4f} per ML")
for barrier in (0.20, 0.10):
    d = a*(np.exp(barrier/kT) - 1)
    ri = barrier_rate(xm, 0, C, E, d/l).real
    ra = barrier_rate(xm, np.pi, C, E, d/l).real
    print(f"edge barrier {barrier:.2f} eV: length {d:.1f} nm, "
          f"in {ri:.4f}, anti {ra:.4f} per ML")
for shift in (-0.05, 0.05):
    factor = np.exp(-shift/kT)
    xv = preferred(C*factor, E*factor)
    top = max(rate(xs, np.pi, C*factor, E*factor).real)
    print(f"relaxation energies {shift:+.2f} eV: wavelength "
          f"{2*np.pi*l/xv:.1f} nm, difference {2/np.cosh(xv):.3f} per ML, "
          f"highest antiphase rate {top:.3f} per ML")
show("rough repulsion coefficient", repulsion, "eV nm")
show("extra antiphase damping by repulsion", extra_damping, "per ML", 2)
show("kink slope for corner estimate", kink_slope, "", 3)
show("corner-barrier loss, rough estimate", corner_loss, "per ML", 2)
show("nuclei per terrace wavelength per ML", nuclei, "", 2)
show("step motion parameter", peclet, "", 2)
show("thermal amplitude of free-step mode", thermal, "nm", 2)
print("all good")
```

Output:

```
temperature: 320 K
atomic spacing a: 0.2556 nm
terrace width l: 2.5 nm
deposition rate: 0.01 ML/s
attempt rate: 1e+12 1/s
terrace hop barrier: 0.05 eV
adatom formation energy: 0.7 eV
edge transport activation energy: 0.7 eV
step stiffness: 0.3 eV/nm
thermal energy kT: 0.02758 eV
area per atom: 0.05658 nm^2
diffusivity D: 1.066e+10 nm^2/s
equilibrium adatom coverage: 9.451e-12 ML
capillary length: 0.6155 nm
terrace relaxation C: 0.3968
edge relaxation E: 0.2154
long-wave estimate of preferred ql: 0.639
preferred ql: 0.6198
preferred wavelength: 25.34 nm
lateral capture term: 0.3415 per ML
coupling sech(ql): 0.8345
relaxation loss: 0.08382 per ML
in-phase rate: 0.09218 per ML
antiphase rate: -1.577 per ML
rate difference: 1.669 per ML
rate difference in time: 0.01669 1/s
solved own-step response, no relaxation: -0.6581 per ML
solved step-ahead response: 0.834 per ML
solved rate difference: 1.668 per ML
largest rate error in tests: 0.00096 per ML
amplitude ratio after 1 ML, formula: 0.1884
amplitude ratio after 1 ML, evolved: 0.1892
phase width after 20 ML: 0.2448 rad
antiphase crossover ql without relaxation: 1.543
critical C for antiphase, E=0: 0.0893
ql at critical C: 2.189
no relaxation, ql=0.5: in 0.1179, anti -1.6558 per ML
no relaxation, ql=1.0: in 0.4096, anti -0.8865 per ML
no relaxation, ql=2.0: in 1.1939, anti 0.6623 per ML
no relaxation, ql=3.0: in 2.0845, anti 1.8858 per ML
edge barrier 0.20 eV: length 360.7 nm, in 0.0910, anti -1.5599 per ML
edge barrier 0.10 eV: length 9.3 nm, in 0.0566, anti -1.1173 per ML
relaxation energies -0.05 eV: wavelength 61.2 nm, difference 1.936 per ML, highest antiphase rate -1.863 per ML
relaxation energies +0.05 eV: wavelength 11.1 nm, difference 0.920 per ML, highest antiphase rate -0.344 per ML
rough repulsion coefficient: 0.02 eV nm
extra antiphase damping by repulsion: 0.056 per ML
kink slope for corner estimate: 0.577
corner-barrier loss, rough estimate: 0.059 per ML
nuclei per terrace wavelength per ML: 9.7e-08
step motion parameter: 5.9e-12
thermal amplitude of free-step mode: 0.34 nm
all good
```
